# Drift velocity of hot carriers limited by optical-phonon scattering, part 1

(Sections cited here and not found follow in the second part.)

## Problem

Carriers of charge magnitude $e$ move in a parabolic band, $\varepsilon = p^2/2m = mv^2/2$, under a uniform static field of strength $E$. Units are Gaussian. The $z$ axis points along the force, so the force is $+eE\,\hat z$ for either sign of charge. The carriers are dilute, so that Pauli blocking and carrier-carrier collisions are negligible. They couple through a constant deformation potential $D$ (energy per length) to one optical phonon branch of fixed energy $\hbar\omega$, whose occupation stays at the value for the lattice temperature $T_L$, $N = 1/(e^{\hbar\omega/kT_L}-1)$. An elastic process with isotropic final directions and a rate proportional to the speed may be present as well.

(a) Suppose every carrier loses its drift momentum and emits one phonon once per time $\tau$. Estimate the drift velocity $v_d$ from energy and momentum balance. State the exact form of the two balances.

(b) Find the emission and absorption rates.

(c) Find the steady distribution and the drift velocity in a strong field, with the numerical prefactor and the conditions of validity.

(d) Find the prefactor for weak fields at $N=0$, and for an assumed displaced Maxwellian.

(e) Adapt the result to the ellipsoidal valleys of silicon with the field along $[111]$. Evaluate it with the rough values $\hbar\omega\approx 60$ meV, $m_l\approx 0.92\,m_e$, $m_t\approx 0.19\,m_e$ at $T_L = 300$ K, and compare with the measured saturation velocity, roughly $1\times10^7$ cm/s.

## Solution

### (a) The two balances

In a steady state the field feeds each carrier the power $eEv_d$ and the momentum $eE$ per unit time. If one phonon is emitted and the momentum $mv_d$ is lost per time $\tau$, then

$$eE\,v_d = \frac{\hbar\omega}{\tau},\qquad eE = \frac{m v_d}{\tau}.$$

Dividing the first equation by the second removes both $E$ and $\tau$: $v_d = \hbar\omega/(m v_d)$, or

$$v_d = \sqrt{\frac{\hbar\omega}{m}}. \tag{1}$$

The field has dropped out, so the velocity saturates. The prefactor 1 in (1) is not reliable, because a single $\tau$ was used for all carriers and the momentum lost per collision was set equal to the mean momentum.

The exact balances follow from the Boltzmann equation. Let $f(\mathbf v)$ be the distribution in velocity space and $a = eE/m$. Let $W(\varepsilon) = W_{\rm em}+W_{\rm abs}+W_{\rm el}$ be the total scattering rate. Part (b) shows that the phonon rates depend only on energy and that the direction after a collision is random. The steady, uniform equation is then

$$a\,\frac{\partial f}{\partial v_z} = -W(\varepsilon) f(\mathbf v) + S(\varepsilon), \tag{2}$$

where the in-scattering term $S$ is isotropic. Write $n=\int f\,d^3v$ and $\langle A\rangle = n^{-1}\int A f\,d^3v$.

Multiply (2) by $mv_z$ and integrate. On the left, integration by parts gives $ma\int v_z\,\partial_{v_z} f\,d^3v = -ma\,n = -eEn$. On the right, $\int v_z S\,d^3v=0$ because $S$ is isotropic. Therefore

$$eE = \langle p_z W\rangle. \tag{3}$$

Multiply (2) by $\varepsilon$ and integrate. On the left, $a\int \varepsilon\,\partial_{v_z} f\,d^3v = -a\int mv_z f\,d^3v = -eE\,n\,v_d$. The right side is the rate at which collisions change the total energy, which is $-\hbar\omega$ per emission, $+\hbar\omega$ per absorption and zero per elastic event. Therefore

$$eE\,v_d = \hbar\omega\,\langle W_{\rm em}-W_{\rm abs}\rangle. \tag{4}$$

With emission only, $W=W_{\rm em}$, and the ratio of (4) to (3) is

$$v_d = \frac{\hbar\omega}{\bar p_z},\qquad \bar p_z = \frac{\langle p_z W\rangle}{\langle W\rangle}. \tag{5}$$

Here $\bar p_z$ is the mean momentum along the force of those carriers that are about to emit. Equation (5) holds at any field in this model. Multiplied by $v_d$ it reads $v_d^2 = (\hbar\omega/m)\,(mv_d/\bar p_z)$. The prefactor missing from (1) is thus the square root of the ratio of the mean momentum of all carriers to the mean momentum destroyed per emission, and finding it requires the shape of $f$.

### (b) Scattering rates

The coupling is $H' = D\,u(\mathbf r)$, where $u$ is the optical displacement field. In a volume $V$ each mode $\mathbf q$ is an oscillator of mass $\rho V$ and frequency $\omega$, with $\rho$ the mass density by which $u$ and $D$ are normalized. An oscillator coordinate is $\sqrt{\hbar/2M\omega}\,(b+b^\dagger)$, so

$$u(\mathbf r) = \sum_{\mathbf q}\sqrt{\frac{\hbar}{2\rho V\omega}}\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).$$

Between plane waves $\mathbf k$ and $\mathbf k'$ only the mode with $\mathbf q=\pm(\mathbf k'-\mathbf k)$ contributes. The squared matrix elements of $b^\dagger$ and $b$ are $N+1$ and $N$. Hence $|M|^2 = D^2\hbar (N+1)/(2\rho V\omega)$ for emission, and the same with $N$ for absorption. Neither depends on the direction of $\mathbf k'$, so all final states of the allowed energy are equally likely. This is the isotropy used in (2).

The golden rule for emission is $W_{\rm em} = (2\pi/\hbar)\sum_{\mathbf k'}|M|^2\delta(\varepsilon'-\varepsilon+\hbar\omega)$. The sum over final states of the same spin is $V g(\varepsilon-\hbar\omega)$, with

$$g(\varepsilon') = \int\frac{4\pi k^2dk}{(2\pi)^3}\,\delta\!\left(\frac{\hbar^2k^2}{2m}-\varepsilon'\right) = \frac{k'^2}{2\pi^2}\,\frac{m}{\hbar^2k'} = \frac{m^2v'}{2\pi^2\hbar^3},$$

where the delta function supplied $1/|d\varepsilon/dk| = m/\hbar^2k'$ and $\hbar k' = mv'$. Then

$$W_{\rm em} = \frac{2\pi}{\hbar}\,\frac{D^2\hbar(N+1)}{2\rho\omega}\,\frac{m^2v'}{2\pi^2\hbar^3} = (N+1)\frac{D^2m^2}{2\pi\rho\omega\hbar^3}\,v'.$$

The final speed obeys $v'^2 = v^2\mp 2\hbar\omega/m$. Define the length $l_0 = 2\pi\rho\omega\hbar^3/(D^2m^2)$ and the threshold speed $v_c=\sqrt{2\hbar\omega/m}$, and write the elastic rate with a dimensionless strength $r$:

$$W_{\rm em} = \frac{N+1}{l_0}\sqrt{v^2-v_c^2},\qquad W_{\rm abs} = \frac{N}{l_0}\sqrt{v^2+v_c^2},\qquad W_{\rm el} = \frac{r\,v}{l_0}. \tag{6}$$

$W_{\rm em}$ vanishes for $v<v_c$. The program integrates a narrow Gaussian in place of the delta function and finds the ratio 0.999997 to the emission formula.

For $\varepsilon\gg\hbar\omega$ both square roots tend to $v$, with relative corrections $\mp\hbar\omega/2\varepsilon$, and

$$W\to\frac{v}{l},\qquad l=\frac{l_0}{s},\qquad s = 2N+1+r,\qquad W_{\rm em}-W_{\rm abs}\to\frac{v}{l_0}. \tag{7}$$

Fast carriers have a constant mean free path $l$. Every collision erases momentum, so the momentum loss carries the factor $s$. In the energy loss the stimulated terms cancel, $(N+1)-N=1$. The field enters through one dimensionless number, the work done over $l_0$ in units of the phonon energy:

$$x = \frac{eEl_0}{\hbar\omega}.$$

### (c) Strong field

**Angular part.** If the carriers are hot, their random speed far exceeds $v_d$ and $f$ is nearly isotropic. Write $c=\cos\theta = v_z/v$ and expand in Legendre polynomials, $f = f_0(v)+c\,f_1(v)+P_2(c)f_2(v)+\dots$, with $P_2=(3c^2-1)/2$. From $\partial v/\partial v_z = c$ and $\partial c/\partial v_z = 1/v-v_z^2/v^3 = (1-c^2)/v$,

$$\frac{\partial f_0}{\partial v_z} = c\,\frac{df_0}{dv},\qquad \frac{\partial (c f_1)}{\partial v_z} = c^2\frac{df_1}{dv}+(1-c^2)\frac{f_1}{v}.$$

The first expression is odd in $c$ and the second is even. Keep only $f_0$ and $f_1$ for now and take the odd part of (2). $S$ is isotropic and does not contribute, so $a\,c\,df_0/dv = -W c f_1$. With a prime for $d/d\varepsilon$, $df_0/dv = mv f_0'$. Using $W=v/l$,

$$f_1 = -\frac{a\,m v}{W}f_0' = -eE\,l\,f_0'. \tag{8}$$

**Energy part.** In a steady state the number of carriers inside a sphere of radius $v$ in velocity space is constant. The field moves carriers through velocity space with "velocity" $a\hat z$, whose component normal to the sphere is $ac$. The outward flux is

$$J_\uparrow = \oint a\,c\,f\,v^2d\Omega = a v^2f_1\oint c^2d\Omega = \frac{4\pi}{3}av^2f_1 = -\frac{4\pi v^2}{m}\,\frac{(eE)^2l}{3}f_0'. \tag{9}$$

Only $f_1$ survives the angular integral, because $c=P_1$ is orthogonal to every other $P_j$.

Collisions cross the sphere when a carrier with energy in $(\varepsilon,\varepsilon+\hbar\omega)$ emits, or a carrier in $(\varepsilon-\hbar\omega,\varepsilon)$ absorbs. Elastic events do not cross it. The number of carriers in $d\varepsilon'$ is $4\pi v^2f_0\,dv = 4\pi v f_0\,d\varepsilon'/m$. Label each transition by its lower energy $\varepsilon'$. By (6) the rate is proportional to the final speed, so number times rate contains the product $v(\varepsilon')\,v(\varepsilon'+\hbar\omega)$ in both directions. The net inward flux is

$$J_\downarrow = \frac{4\pi}{ml_0}\int_{\varepsilon-\hbar\omega}^{\varepsilon}d\varepsilon'\,v(\varepsilon')\,v(\varepsilon'+\hbar\omega)\left[(N+1)f_0(\varepsilon'+\hbar\omega)-Nf_0(\varepsilon')\right].$$

At $E=0$ the bracket must vanish, and $f_0\propto e^{-\varepsilon/kT_L}$ makes it vanish because $N/(N+1) = e^{-\hbar\omega/kT_L}$. For hot carriers $f_0$ varies slowly over $\hbar\omega$. Put $\varepsilon'=\varepsilon-y\hbar\omega$ with $0<y<1$. The product of speeds is $(2/m)[\varepsilon+\hbar\omega(1-2y)/2]$ to first order in $\hbar\omega$, and its average over $y$ is $2\varepsilon/m=v^2$. The averages of $f_0(\varepsilon'+\hbar\omega)$ and $f_0(\varepsilon')$ are $f_0+\tfrac12\hbar\omega f_0'$ and $f_0-\tfrac12\hbar\omega f_0'$. Thus

$$J_\downarrow = \frac{4\pi v^2}{m}\,\frac{\hbar\omega}{l_0}\left[f_0+\frac{2N+1}{2}\hbar\omega f_0'\right]. \tag{10}$$

Set $J_\uparrow=J_\downarrow$. The factor $4\pi v^2/m$ cancels, and multiplication by $l_0/\hbar\omega$ leaves

$$-\left[\frac{(eE)^2l\,l_0}{3\hbar\omega}+\frac{2N+1}{2}\hbar\omega\right]f_0' = f_0.$$

The square bracket does not depend on $\varepsilon$, so $f_0$ is an exponential in the energy. In a strong field the first term dominates:

$$f_0\propto e^{-\varepsilon/kT_e},\qquad kT_e = \frac{(eE)^2l\,l_0}{3\hbar\omega} = \frac{x^2}{3s}\,\hbar\omega. \tag{11}$$

The Maxwellian form has not been assumed, and no collisions between carriers were needed for it. It comes from a constant mean free path combined with a fixed energy loss per phonon. Between collisions the field changes the energy by a random amount of order $\pm eEl$, so the carrier performs a random walk in energy with a fixed step, biased downward by $\hbar\omega/s$ per collision. The field also supplies a mean gain. The number of collisions per unit energy is $\nu\propto v^2f_0\propto\varepsilon f_0$, and in terms of it (9) is proportional to $-D\nu'+D\nu/\varepsilon$ with $D=(eEl)^2/3$: a fixed spreading plus an upward push $D/\varepsilon$ per collision. The fixed spreading and the fixed bias make $f_0$ exponential, so $\nu\propto\varepsilon\,e^{-\varepsilon/kT_e}$, and the push averaged over $\nu$ is $D/kT_e=\hbar\omega/s$, which pays for the loss. The second term in the bracket is the extra spread caused by the finite phonon steps. It is one of several corrections of relative order $\hbar\omega/kT_e$ and is dropped together with the others.

**Drift velocity.** From (8) and (11), $f_1 = (eEl/kT_e)f_0$. Only $f_1$ contributes to the mean of $v_z=vc$, with the angular average of $c^2$ equal to $1/3$:

$$v_d = \frac{\int v c\cdot c f_1\,d^3v}{\int f_0\,d^3v} = \frac{eEl}{3kT_e}\langle v\rangle. \tag{12}$$

With $\beta=m/2kT_e$, the Gaussian integrals are $\int_0^\infty4\pi v^2e^{-\beta v^2}dv = (\pi/\beta)^{3/2}$ and $\int_0^\infty 4\pi v^3e^{-\beta v^2}dv = 2\pi/\beta^2$, the second by the substitution $t=v^2$. Their ratio is

$$\langle v\rangle = \frac{2}{\sqrt{\pi\beta}} = \sqrt{\frac{8kT_e}{\pi m}}.$$

The energy balance (4) with (7) gives a second equation,

$$eE\,v_d = \frac{\hbar\omega}{l_0}\langle v\rangle. \tag{13}$$

Equations (12) and (13) are the refined versions of the two equations in (a). Substituting (12) into (13) cancels $\langle v\rangle$ and yields $(eE)^2l/3kT_e = \hbar\omega/l_0$, which is (11) again. Multiplying (12) by (13) cancels $eE$:

$$v_d^2 = \frac{\hbar\omega\,l}{l_0}\,\frac{\langle v\rangle^2}{3kT_e} = \frac{\hbar\omega}{s}\cdot\frac{1}{3kT_e}\cdot\frac{8kT_e}{\pi m}.$$

The temperature cancels as well, and the saturation velocity is

$$v_s = \sqrt{\frac{8\hbar\omega}{3\pi m\,s}},\qquad s=2N+1+r. \tag{14}$$

The factor $8/\pi$ comes from $\langle v\rangle^2$ of a Maxwellian and the factor $1/3$ from the angular average of $\cos^2\theta$. The momentum balance (3) is also satisfied: $\langle p_zW\rangle = \tfrac13(m/l)(eEl/kT_e)\langle v^2\rangle = eE$, since $\langle v^2\rangle=3kT_e/m$.

For $N=r=0$, (14) is $v_s=\sqrt{8\hbar\omega/3\pi m} = 0.9213\sqrt{\hbar\omega/m}$. By (5) this means $mv_s/\bar p_z = 8/3\pi$. Faster carriers collide more often, so an emission destroys somewhat more than the mean momentum. For $r=0$ and finite lattice temperature, with $\eta=\hbar\omega/kT_L$,

$$2N+1 = \frac{e^{\eta}+1}{e^{\eta}-1} = \coth\frac{\eta}{2},\qquad v_s = \sqrt{\frac{8\hbar\omega}{3\pi m}\tanh\frac{\hbar\omega}{2kT_L}}.$$

A warmer lattice adds collisions that randomize momentum without adding net energy loss, so $v_s$ falls. Elastic scattering acts in the same way.

The cause of saturation is visible in (11) and (12). The electron temperature grows as $E^2$, the thermal speed as $E$, and the free-flight time $l/\langle v\rangle$ falls as $1/E$. The product of force and flight time is then constant. The coupling $D$ sets $l_0$ and with it the field at which the plateau begins. It does not set the height of the plateau as long as $r$ is held fixed.

**Conditions.** Two kinds of terms were dropped.

1. Terms in $\hbar\omega/\varepsilon$ in (7) and the step term in (10). At thermal energies their relative sizes are $\hbar\omega/kT_e=3s/x^2$ and $(2N+1)\hbar\omega/2kT_e\le 3s^2/2x^2$.
2. The harmonic $f_2$. Using $c^2=(1+2P_2)/3$ and $1-c^2=2(1-P_2)/3$, the $P_2$ part of (2) gives $f_2 = -(2a/3W)(df_1/dv-f_1/v)$ when $f_3$ is neglected. At thermal speeds each derivative with its prefactor $a/W$ brings a factor of order $eEl/kT_e$, and by (11) $eEl/kT_e = (x/s)(3s/x^2) = 3/x$. So $f_1/f_0=3/x$, $f_2/f_0$ is of order $(3/x)^2$, and the feedback of $f_2$ on $f_1$ changes $f_1$ by a relative amount of order $(3/x)^2$.

Both vanish when $x\gg s$ and $x\gg3$. The anisotropy decreases as the field grows, because heating outruns the push per free path. Formula (14) is the leading term of this limit for this model. The order estimates refer to thermal carriers and do not fix the coefficients of the corrections, so the accuracy at finite $x$ is judged numerically below.

The program checks (11) and (14) in two ways. The first takes a Maxwellian of unknown temperature with the form (8), evaluates the drift and the loss by quadrature, and solves the energy balance for the temperature. At $s=1$ it finds $kT_e=33.333\,\hbar\omega$ for $x=10$ and $300.000\,\hbar\omega$ for $x=30$, with $v_d=0.9213\sqrt{\hbar\omega/m}$ in both cases. At $x=20$, $s=2.5$ it finds $53.333\,\hbar\omega$ and $0.5827\sqrt{\hbar\omega/m}$. This tests the integrals and factors, but not the approximations. The second check, a simulation of the full model, tests the approximations.

The exact balances and scattering rates have given a Maxwellian energy distribution in a strong field and the saturation velocity (14), with its conditions of validity. What remains is the prefactor for weak fields and for a displaced Maxwellian, the test by simulation of the full model, and the application to silicon.
